# ⟨S²⟩ from the pair density, and an estimate that needs the spin densities alone

Spins are measured in units of $\hbar$, so $\mathbf s=\boldsymbol\sigma/2$ with $\boldsymbol\sigma$ the Pauli matrices. A coordinate $x=(\mathbf r,\sigma)$ joins position and spin. There are $N=N_\uparrow+N_\downarrow$ electrons, $M=(N_\uparrow-N_\downarrow)/2\ge 0$ is the spin projection, and $m(\mathbf r)=n_\uparrow(\mathbf r)-n_\downarrow(\mathbf r)$ is the spin density. At each stop, write down your prediction before you read on.

## Problem 1. Turn spin products into exchanges

Let $P_{ij}$ exchange the spin coordinates of electrons $i$ and $j$ and leave their positions alone. Express $\mathbf S^2$ through these operators.

**Stop and predict.** Two spins form a triplet or a singlet. What value does $P_{12}$ take in each?

**Solution.** The triplet is symmetric under spin exchange and the singlet antisymmetric, so $P_{12}=+1$ and $-1$. From
$$\mathbf s_1\cdot\mathbf s_2=\tfrac12\left[(\mathbf s_1+\mathbf s_2)^2-\tfrac32\right]$$
the product is $1/4$ in the triplet and $-3/4$ in the singlet. The linear function of $P_{12}$ with these two values is
$$\mathbf s_1\cdot\mathbf s_2=\tfrac12P_{12}-\tfrac14 .$$
The triplet and singlet states span the space of two spins, so this is an operator identity. For $N$ electrons,
$$\mathbf S^2=\tfrac34N+2\sum_{i<j}\mathbf s_i\cdot\mathbf s_j
=\tfrac34N-\tfrac14N(N-1)+\sum_{i<j}P_{ij},$$
and collecting the constants gives
$$\boxed{\;\mathbf S^2=-\frac{N(N-4)}4+\sum_{i<j}P_{ij}\;}$$

For $N=2$ this reads $1+P_{12}$, which is 2 in the triplet and 0 in the singlet.

## Problem 2. Löwdin's formula

Define the two-particle density matrix of a normalised antisymmetric state $\Psi$ by
$$\Gamma(x_1,x_2;x_1',x_2')=\frac{N(N-1)}2\int \Psi(x_1,x_2,x_3,\dots)\,\Psi^*(x_1',x_2',x_3,\dots)\,dx_3\cdots dx_N ,$$
where $\int dx$ includes the spin sum. Find $\langle\mathbf S^2\rangle$ in terms of $\Gamma$.

**Stop and predict.** Is the diagonal pair density $\Gamma(x_1,x_2;x_1,x_2)$ enough?

**Solution.** The exchange acts as
$$(P_{12}\Psi)(\mathbf r_1\sigma_1,\mathbf r_2\sigma_2,\dots)=\Psi(\mathbf r_1\sigma_2,\mathbf r_2\sigma_1,\dots).$$
By antisymmetry all $N(N-1)/2$ pairs contribute equally to $\langle\sum_{i<j}P_{ij}\rangle$. That factor is already contained in $\Gamma$, hence
$$\boxed{\;\langle\mathbf S^2\rangle=-\frac{N(N-4)}4+\sum_{\sigma_1\sigma_2}\int\!\!\int\Gamma(\mathbf r_1\sigma_2,\mathbf r_2\sigma_1;\mathbf r_1\sigma_1,\mathbf r_2\sigma_2)\,d\mathbf r_1d\mathbf r_2\;}$$

For $\sigma_1=\sigma_2$ the integrand is the diagonal pair density. For $\sigma_1\ne\sigma_2$ the spins in the two halves of the argument list are swapped, and the element is off-diagonal. The formula therefore asks for the spin-exchanged elements as well as the diagonal ones.

## Problem 3. Evaluate it for one determinant

Let $\Psi$ be a Slater determinant of orthonormal spin orbitals, each purely up or purely down. Its one-particle density matrices are
$$\gamma_\sigma(\mathbf r,\mathbf r')=\sum_{i\in\sigma}\phi_{i\sigma}(\mathbf r)\phi^*_{i\sigma}(\mathbf r').$$
Reduce $\langle\mathbf S^2\rangle$ to a single quantity that couples the two spins.

**Stop and predict.** If every down orbital has an identical up partner, what should remain?

**Solution.** For a determinant,
$$\Gamma(x_1,x_2;x_1',x_2')=\tfrac12\left[\gamma(x_1,x_1')\gamma(x_2,x_2')-\gamma(x_1,x_2')\gamma(x_2,x_1')\right].$$
Insert the spin-exchanged arguments.

- In the first product, $\gamma(\mathbf r_1\sigma_2,\mathbf r_1\sigma_1)$ vanishes unless $\sigma_1=\sigma_2$. Integration gives $N_\uparrow^2+N_\downarrow^2$.
- The second product becomes $\gamma_{\sigma_2}(\mathbf r_1,\mathbf r_2)\gamma_{\sigma_1}(\mathbf r_2,\mathbf r_1)$, and all four spin combinations survive. Equal spins give $N_\uparrow+N_\downarrow$, because each $\gamma_\sigma$ is a projector. Opposite spins give $2\Delta$, with
$$\Delta=\int\!\!\int\gamma_\uparrow(\mathbf r_1,\mathbf r_2)\gamma_\downarrow(\mathbf r_2,\mathbf r_1)\,d\mathbf r_1d\mathbf r_2=\sum_{i\in\uparrow}\sum_{j\in\downarrow}|\langle\phi_{i\uparrow}|\phi_{j\downarrow}\rangle|^2 .$$

Together,
$$\langle\mathbf S^2\rangle=-\frac{N(N-4)}4+\frac{N_\uparrow^2+N_\downarrow^2-N}2-\Delta=M^2+\frac N2-\Delta .$$
Since $N/2=M+N_\downarrow$,
$$\boxed{\;\langle\mathbf S^2\rangle=M(M+1)+N_\downarrow-\Delta\;}$$

With identical partners $\Delta=N_\downarrow$, and $M(M+1)$ remains. In general $N_\downarrow-\Delta$ is the part of the down orbitals that lies outside the space spanned by the up orbitals. Call it the *excess*.

## Problem 4. The coupling integral in a uniform gas

In density functional theory the densities $n_\sigma$ are at hand, and the aim is to estimate $\Delta$ from them. Take a uniform gas of noninteracting electrons in which spin $\sigma$ fills all plane waves up to $k_\sigma$, so that $n_\sigma=k_\sigma^3/(6\pi^2)$. Evaluate $\int\gamma_\uparrow(\mathbf r_1,\mathbf r_2)\gamma_\downarrow(\mathbf r_2,\mathbf r_1)\,d\mathbf r_2$.

**Stop and predict.** Which plane waves are occupied for both spins?

**Solution.** The one-particle density matrix is
$$\gamma_\sigma(\mathbf r_1,\mathbf r_2)=\int_{k<k_\sigma}\frac{d^3k}{(2\pi)^3}\,e^{i\mathbf k\cdot(\mathbf r_1-\mathbf r_2)}
=\frac{\sin k_\sigma s-k_\sigma s\cos k_\sigma s}{2\pi^2s^3},\qquad s=|\mathbf r_1-\mathbf r_2| .$$
In the product, integration over $\mathbf r_2$ gives $(2\pi)^3\delta(\mathbf k-\mathbf k')$, where $\mathbf k$ belongs to the up factor and $\mathbf k'$ to the down factor. A wave vector contributes if it lies in both Fermi spheres. These are concentric, so their intersection is the smaller one:
$$\int\gamma_\uparrow(\mathbf r_1,\mathbf r_2)\gamma_\downarrow(\mathbf r_2,\mathbf r_1)\,d\mathbf r_2=\int_{k<\min(k_\uparrow,k_\downarrow)}\frac{d^3k}{(2\pi)^3},$$
$$\boxed{\;\int\gamma_\uparrow\gamma_\downarrow\,d\mathbf r_2=\min(n_\uparrow,n_\downarrow)\;}$$

One position has been integrated and the other is still free, so the result is a density.

## Problem 5. The Wang–Becke–Smith estimate

Now let the densities vary in space. At each $\mathbf r_1$, replace the inner integral of $\Delta$ by its uniform-gas value at the local densities $n_\uparrow(\mathbf r_1)$ and $n_\downarrow(\mathbf r_1)$. Find the resulting $\langle\mathbf S^2\rangle$.

**Stop and predict.** Which regions of space can raise the result above $M(M+1)$?

**Solution.** The replacement gives $\Delta\approx\int\min(n_\uparrow,n_\downarrow)\,d\mathbf r$. With $N_\downarrow=\int n_\downarrow\,d\mathbf r$, the excess becomes
$$N_\downarrow-\Delta\approx\int\left[n_\downarrow-\min(n_\uparrow,n_\downarrow)\right]d\mathbf r .$$
The bracket is zero where $n_\uparrow\ge n_\downarrow$ and equals $n_\downarrow-n_\uparrow=-m$ elsewhere. Therefore
$$\boxed{\;\langle\mathbf S^2\rangle\approx M(M+1)-\int_{m<0}m(\mathbf r)\,d\mathbf r\;}$$

The integral is negative or zero, so the correction is never negative. The leading term contains the projection $M$; it equals $S(S+1)$ when the intended state has $S=M$.

A limiting case checks the constant. If the up and down densities occupy disjoint regions, all overlaps between up and down orbitals vanish and $\Delta=0$. The determinant then gives $M(M+1)+N_\downarrow$. In the estimate, $m=-n_\downarrow$ throughout the down region, and the result is the same.

## Problem 6. Where is the spin density of a lithium atom negative?

Describe the three electrons of a Li atom by a model determinant, with lengths in Bohr radii. The normalised core orbitals are
$$\varphi_\zeta(r)=\sqrt{\zeta^3/\pi}\;e^{-\zeta r},$$
with $\zeta=a$ for spin up and $\zeta=b$ for spin down. The up valence orbital $\psi$ is built from $\chi(r)=\sqrt{\kappa^5/(3\pi)}\;r\,e^{-\kappa r}$ by making it orthogonal to $\varphi_a$:
$$\psi=\frac{\chi-s_a\varphi_a}{\sqrt{1-s_a^2}},\qquad s_\zeta=\langle\varphi_\zeta|\chi\rangle=\frac{8\sqrt3\,\zeta^{3/2}\kappa^{5/2}}{(\zeta+\kappa)^4}.$$
The exponents are assumed: a = 2.70, b = 2.65 and κ = 0.65, in inverse Bohr radii. Locate the region with $m<0$.

**Stop and predict.** First set $b=a$. What is the sign of $m$? Then let the down core be slightly wider, as assumed here. Where is the valence orbital least able to keep $m$ positive?

**Solution.** The spin density is
$$m=\varphi_a^2+\psi^2-\varphi_b^2 .$$
For $b=a$ it reduces to $\psi^2\ge0$. The estimate is then $M(M+1)=3/4$, and so is the determinant value, because the down orbital has an identical up partner.

For $a>b$ the two core densities cross where $(a/b)^3=e^{2(a-b)r}$, that is, at
$$r_\times=\frac{3\ln(a/b)}{2(a-b)} .$$
Inside this radius the up core is denser and $m>0$. Outside it the down core is denser, and $\psi^2$ has to make up the difference. It cannot do so at a node of $\psi$. The condition $\chi=s_a\varphi_a$ gives
$$r_0\,e^{(a-\kappa)r_0}=\frac{24\,a^3}{(a+\kappa)^4} .$$
For $a>\kappa$ the left side rises steadily from zero, so there is one node.

The model has $r_\times$ = 0.561 and $r_0$ = 0.771. The node lies outside the crossing, so $m(r_0)<0$. The roots of $m$ on either side of the node bound a shell from $r_1$ = 0.612 to $r_2$ = 1.04 Bohr radii, in which $m$ is negative.

Integrating $\max(-m,0)$ from 0 to 20 Bohr radii gives the same value as integrating $-m$ over this shell. Beyond that radius the negative part is bounded by the remaining down charge, 5.3 × 10⁻⁴³ electrons.

## Problem 7. ⟨S²⟩ of the lithium model

Compute the estimate and compare it with the value of Problem 3 for the same determinant.

**Stop and predict.** The estimate adds up a density difference, while the determinant uses squared overlaps. Which excess will be larger when the two cores are nearly alike?

**Solution.** Here $N_\uparrow=2$, $N_\downarrow=1$ and $M=1/2$.

*Estimate.* The shell contributes
$$E_{\rm est}=-4\pi\int_{r_1}^{r_2}m(r)\,r^2dr .$$

*Determinant.* The overlaps of the down orbital with the two up orbitals are
$$t=\langle\varphi_a|\varphi_b\rangle=\frac{8(ab)^{3/2}}{(a+b)^3},\qquad
u=\langle\psi|\varphi_b\rangle=\frac{s_b-s_a t}{\sqrt{1-s_a^2}},$$
and the excess is $E_{\rm det}=1-t^2-u^2$.

| Quantity | Local estimate | Determinant |
|---|---|---|
| Excess over 3/4 | 0.00450 | 2.31 × 10⁻⁴ |
| ⟨S²⟩ | 0.754496 | 0.750231 |

The estimated excess is 19 times the determinant's. Both numbers belong to the assumed exponents.

**Stop and predict.** Let $d=a-b$ shrink at fixed $a$ and $\kappa$. Do the two excesses vanish at the same rate?

Near the node, put $r=r_0+y$ and expand to leading order:
$$m\approx c^2y^2-g\,d,\qquad c=|\psi'(r_0)|,\qquad g=\varphi_a^2(r_0)\left(2r_0-\frac3a\right).$$
For small $d$ the crossing radius tends to $3/(2a)$. The node lies outside that radius in this model, so $g>0$. The negative shell has half-width $\sqrt{gd}/c$, and integration over it gives
$$E_{\rm est}\approx\frac{16\pi r_0^2}{3c}\,(g\,d)^{3/2} .$$

For the determinant, write $\varphi_b\approx\varphi_a-d\,\varphi_a'$ with $\varphi_a'=\partial\varphi_a/\partial a$. Normalisation makes $\varphi_a'$ orthogonal to $\varphi_a$, and its squared norm is $3/(4a^2)$. Removing the component along $\psi$ leaves
$$E_{\rm det}\approx d^2\left[\frac3{4a^2}-\langle\psi|\varphi_a'\rangle^2\right].$$

The estimate falls as $d^{3/2}$ and the determinant value as $d^2$, so their ratio grows as $d^{-1/2}$. Both excesses tend to zero, and both values of $\langle\mathbf S^2\rangle$ tend to $3/4$.

The excess also has a direct meaning. Three electrons with $M=1/2$ can have $S=1/2$ or $S=3/2$, with $S(S+1)=3/4$ or $15/4$. If the quartet has weight $w$, then $\langle\mathbf S^2\rangle=3/4+3w$. The model determinant therefore has a quartet weight of 7.72 × 10⁻⁵, whereas the local estimate would assign it 0.00150.